**Gated-diode recombination peak: numerical tests and a 4H-SiC example**

The program tests the peak rate $U=(N/2)\sqrt{c_nc_p}\,n_i(e^u-1)/(e^{u/2}+\cosh\eta^*)$, with $u=qV/kT$ and $\eta^*=\eta+\tfrac12\ln(c_n/c_p)$. Here $N$ is the level density per area, $c_n$ and $c_p$ are the capture coefficients, $n_i$ is the intrinsic density, $V$ is the forward bias and $\eta kT$ is the level energy above the intrinsic level. It asserts that time integration of the level occupancy reproduces the steady recombination rate, and that a finite-difference Poisson solution reproduces the surface field. Peaks found by sweeping the gate are asserted to match the derived heights and positions, including cases with unequal capture and an off-midgap level. Further assertions cover the ideality factors, the peak width, the continuum of levels, and the estimates of lateral electron drop and confinement. For the SiC example at 500 K, the output shows the peak current rising from 0.308 pA at 1.2 V to 325 pA at 1.8 V, with an ideality of 2.00 at 1.6 V. It also lists the sizes of neglected effects, which are estimates and not a full device simulation.

## Verification by program

```python
# Gated-diode recombination peak at an interface level.
# Result under test: the maximum over gate bias of the recombination rate is
#   U = (N/2) sqrt(cn cp) ni (exp(u)-1) / (exp(u/2) + cosh(eta_eff)),
#   u = V/kT,  eta_eff = eta + ln(cn/cp)/2,
# so an effective midgap level gives exp(u/2)-1, i.e. exp(qV/2kT) at V >> 2kT/q.
# N: level density per area; cn, cp: capture coefficients; ni: intrinsic density;
# eta: level energy above the intrinsic level over kT; V: forward junction bias;
# psi: surface potential; gate bias is measured from flat band.
# All internal quantities are in atomic units.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
time_unit = sc.hbar / hartree
CM, NM, UM = 1e-2 / bohr, 1e-9 / bohr, 1e-6 / bohr
EV = sc.e / hartree                 # also one volt, for unit charge
SEC = 1 / time_unit
PA = 1e-12 * time_unit / sc.e
MV_CM = 1e6 * EV / CM

# Illustrative parameters of a 4H-SiC gated diode; the product
# N_level*capture = 20 cm/s is low for a SiC surface
temperature = 500.0
gap = 3.2 * EV
valleys, m_electron, m_hole, m_normal = 3, 0.39, 1.0, 0.33
eps_s, eps_ox = 9.7, 3.9
acceptors = 1e16 / CM**3
t_ox = 50 * NM
N_level = 1e10 / CM**2
capture = 2e-9 * CM**3 / SEC
length, width = 5 * UM, 1000 * UM
mobility_surface = 50 * CM**2 / (EV * SEC)
mobility_bulk = 250 * CM**2 / (EV * SEC)
lifetime = 1e-6 * SEC


def thermal(T):
    kT_ = sc.k * T / hartree
    Nc_ = 2 * valleys * (m_electron * kT_ / (2 * math.pi))**1.5
    Nv_ = 2 * (m_hole * kT_ / (2 * math.pi))**1.5
    return kT_, Nc_, Nv_, math.sqrt(Nc_ * Nv_) * math.exp(-gap / (2 * kT_))


kT, Nc, Nv, ni = thermal(temperature)
phi_F = kT * math.log(acceptors / ni)


def body_densities(V):
    product = ni**2 * math.exp(V / kT)
    p = acceptors / 2 + math.sqrt(acceptors**2 / 4 + product)
    return p, product / p


def surface_field(psi, V):
    p, n = body_densities(V)
    s = psi / kT
    bracket = p * (math.expm1(-s) + s) + n * (math.expm1(s) - s)
    return math.copysign(math.sqrt(8 * math.pi * kT / eps_s
                                   * max(bracket, 0.0)), psi)


def gate_bias(psi, V):
    return psi + eps_s / eps_ox * t_ox * surface_field(psi, V)


def surface_potential(VG, V):
    return brentq(lambda x: gate_bias(x, V) - VG, -40 * kT, 90 * kT,
                  xtol=1e-15)


def emission(cn, cp, eta, n_i):
    # detailed balance in a reference equilibrium, Fermi level at eta+1
    x = eta + 1.0
    f0 = 1 / (1 + math.exp(eta - x))
    return (cn * n_i * math.exp(x) * (1 - f0) / f0,
            cp * n_i * math.exp(-x) * f0 / (1 - f0))


def rate_per_level(n, p, cn, cp, eta, n_i):
    en, ep = emission(cn, cp, eta, n_i)
    return (cn * n * cp * p - en * ep) / (cn * n + en + cp * p + ep)


def swept_rate(VG, V, cn, cp, eta):
    psi = surface_potential(VG, V)
    p, n = body_densities(V)
    return N_level * rate_per_level(n * math.exp(psi / kT),
                                    p * math.exp(-psi / kT), cn, cp, eta, ni)


def swept_peak(V, cn=capture, cp=capture, eta=0.0):
    res = minimize_scalar(
        lambda g: -math.log(swept_rate(g * EV, V, cn, cp, eta)),
        bounds=(-1.0, 8.0), method="bounded", options={"xatol": 1e-8})
    return res.x * EV, math.exp(-res.fun)


def peak_formula(V, cn=capture, cp=capture, eta=0.0):
    u = V / kT
    return (0.5 * N_level * math.sqrt(cn * cp) * ni * math.expm1(u)
            / (math.exp(u / 2) + math.cosh(eta + 0.5 * math.log(cn / cp))))


def ideality(log_current, V, step=0.002 * EV):
    return 2 * step / kT / (log_current(V + step) - log_current(V - step))


# Test: time evolution of the level occupancy, densities in units of ni
cn_t, cp_t, eta_t, n_t, p_t = 2.0, 0.5, 0.7, math.exp(3.0), math.exp(1.0)
en_t, ep_t = emission(cn_t, cp_t, eta_t, 1.0)
relax = 1 / (cn_t * n_t + en_t + cp_t * p_t + ep_t)
evolution = solve_ivp(
    lambda t, f: cn_t * n_t * (1 - f) - en_t * f - cp_t * p_t * f
    + ep_t * (1 - f), (0, 30 * relax), [0.0], t_eval=[relax, 30 * relax],
    rtol=1e-10, atol=1e-12)
f_one, f_end = evolution.y[0]
electron_net = cn_t * n_t * (1 - f_end) - en_t * f_end
srh = cn_t * cp_t * (n_t * p_t - 1) / (
    cn_t * (n_t + math.exp(eta_t)) + cp_t * (p_t + math.exp(-eta_t)))
assert abs(electron_net / srh - 1) < 1e-6
assert abs(rate_per_level(n_t, p_t, cn_t, cp_t, eta_t, 1.0) / srh - 1) < 1e-10
assert abs(f_one / f_end - (1 - math.exp(-1))) < 1e-6

# Test: surface field from a finite-difference Poisson solution
V0 = 1.6 * EV
p_b, n_b = body_densities(V0)
ratio_b = n_b / p_b
psi_test = 0.9 * EV
s0 = psi_test / kT
debye = math.sqrt(eps_s * kT / (4 * math.pi * p_b))
xi = np.linspace(0, 20, 8001)
h = xi[1]
s = s0 * np.clip(1 - xi / math.sqrt(2 * s0), 0, None)**2


def charge(y):
    return 1 - ratio_b + ratio_b * np.exp(y) - np.exp(-y)


for _ in range(200):
    inner = s[1:-1]
    residual = (s[:-2] - 2 * inner + s[2:]) / h**2 - charge(inner)
    band = np.full((3, inner.size), 1 / h**2)
    band[1] = -2 / h**2 - ratio_b * np.exp(inner) - np.exp(-inner)
    change = solve_banded((1, 1), band, -residual)
    s[1:-1] += np.clip(change, -1, 1)
    if np.max(np.abs(change)) < 1e-9:
        break
assert np.max(np.abs(change)) < 1e-7
field_fd = trapezoid(charge(s), xi) * kT / debye
assert abs(field_fd / surface_field(psi_test, V0) - 1) < 1e-3

# Test: heights and positions of peaks found by sweeping the gate
off_eta = 0.8 * EV / kT
cases = [(0.05, 1, 0), (1.2, 1, 0), (1.6, 1, 0), (1.8, 1, 0),
         (0.1, 100, 0), (1.6, 100, 0), (1.2, 1, off_eta)]
for volts, c_ratio, eta in cases:
    cn, cp = capture * math.sqrt(c_ratio), capture / math.sqrt(c_ratio)
    V = volts * EV
    VG, top = swept_peak(V, cn, cp, eta)
    assert abs(top / peak_formula(V, cn, cp, eta) - 1) < 1e-6
    psi_law = phi_F - V / 2 + 0.5 * kT * math.log(cp / cn)
    assert abs(surface_potential(VG, V) - psi_law) < 1e-3 * EV
    if c_ratio == 1 and eta == 0:
        simple = 0.5 * N_level * capture * ni * math.expm1(V / (2 * kT))
        assert abs(top / simple - 1) < 1e-6

# Test: ideality factors from swept peaks
def log_mid(V):
    return math.log(swept_peak(V)[1])


def log_off(V):
    return math.log(swept_peak(V, eta=off_eta)[1])


m_low, m_mid = ideality(log_mid, 0.1 * EV), ideality(log_mid, V0)
m_off, m_off_high = ideality(log_off, 1.2 * EV), ideality(log_off, 2.0 * EV)
assert abs(m_low - 2 * (1 - math.exp(-0.1 * EV / (2 * kT)))) < 2e-3
assert abs(m_mid - 2) < 1e-3
for m_value, volts in ((m_off, 1.2), (m_off_high, 2.0)):
    e_half = math.exp(volts * EV / (2 * kT))
    slope = 1 - 0.5 * e_half / (e_half + math.cosh(off_eta))
    assert abs(m_value * slope - 1) < 2e-3

# Test: width of the peak
VG0, top0 = swept_peak(V0)


def above_half(g):
    return math.log(2 * swept_rate(g, V0, capture, capture, 0.0) / top0)


g_left = brentq(above_half, VG0 - EV, VG0)
g_right = brentq(above_half, VG0, VG0 + EV)
psi_width = surface_potential(g_right, V0) - surface_potential(g_left, V0)
width_law = 2 * kT * math.acosh(2 + math.exp(-V0 / (2 * kT)))
assert abs(psi_width / width_law - 1) < 1e-5

# Test: uniform continuum of levels, quadrature over the finite gap
def continuum(V):
    u = V / kT
    value = quad(lambda x: 1 / (1 + math.exp(-u / 2) * math.cosh(x)),
                 0, gap / (2 * kT), points=[u / 2], epsabs=1e-11, limit=200)[0]
    return value * math.expm1(u) * math.exp(-u / 2)


u0 = V0 / kT
cont_law = math.acosh(math.exp(u0 / 2)) * math.sqrt(math.expm1(u0))
assert abs(continuum(V0) / cont_law - 1) < 1e-6
m_cont = ideality(lambda V: math.log(continuum(V)), V0)

# Sizes of neglected effects at V0
psi0 = surface_potential(VG0, V0)
F0 = surface_field(psi0, V0)
s_velocity = N_level * capture
thickness = quad(lambda x: math.exp((x - psi0) / kT) / surface_field(x, V0),
                 kT, psi0)[0]
B = s_velocity * (length / 2)**2 / (mobility_surface * kT * thickness)
lateral = solve_bvp(lambda x, y: np.vstack((y[1], B * y[0] / (1 + y[0]))),
                    lambda a, b: np.array([a[0] - 1, b[1]]),
                    np.linspace(0, 1, 41),
                    np.vstack((np.ones(41), np.zeros(41))), tol=1e-7)
assert lateral.success
drop = 1 - lateral.sol(1.0)[0]
assert abs(drop / (B / 4) - 1) < 0.15
xs = np.linspace(0, 1, 401)
ys = lateral.sol(xs)[0]
lateral_loss = 1 - trapezoid(2 * ys / (1 + ys), xs)
depleted = quad(lambda x: 1 / (surface_field(x, V0)
                               * math.cosh((x - psi0) / kT)), kT, psi0)[0]
depleted_ratio = depleted / (lifetime * s_velocity)
diffusion_ratio = (math.sqrt(mobility_bulk * kT / lifetime) * ni**2
                   / acceptors * math.expm1(u0) / top0)


def hole_tunnelling(V):
    psi = phi_F - V / 2
    F = surface_field(psi, V)
    return quad(lambda y: math.exp(y - 4 / 3 * math.sqrt(2 * m_hole)
                                   * (y * kT)**1.5 / F), 0, psi / kT,
                limit=200)[0]


airy = -ai_zeros(200)[0]


def confinement(V):
    F = surface_field(phi_F - V / 2, V)
    levels = airy * (F**2 / (2 * m_normal))**(1 / 3)
    classical = math.sqrt(m_normal * kT / (2 * math.pi)) * kT / F
    return float(np.sum(np.exp(-levels / kT))) / classical


wave = math.sqrt(2 * math.pi / (m_normal * kT))
assert abs(confinement(V0) - (1 - wave * F0 / (4 * kT))) < 0.04


def log_corrected(V):
    return math.log(peak_formula(V)) + 0.5 * math.log(
        (1 + hole_tunnelling(V)) * confinement(V))


m_corrected = ideality(log_corrected, V0)
assert abs(m_corrected - 2) < 0.05
K_acc = Nv / 4 * math.exp(-0.2 * EV / kT)
ionized = (-K_acc + math.sqrt(K_acc**2 + 4 * K_acc * acceptors)) / 2 / acceptors
donors = 1e19 / CM**3
built_in = kT * math.log(acceptors * donors / ni**2)
edge = math.sqrt(eps_s * (built_in - V0) / (2 * math.pi * acceptors))
charge_shift = 4 * math.pi * N_level * t_ox / eps_ox
oxide_log = -2 * math.sqrt(2 * 0.42 * 2.7 * EV) * t_ox / math.log(10)
kT1, _, _, ni1 = thermal(temperature + 1)
per_kelvin = ni1 * math.exp(V0 / (2 * kT1)) / (ni * math.exp(u0 / 2)) - 1
settling = 1 / (2 * capture * ni * (math.exp(u0 / 2) + 1))

print(f"temperature {temperature:.0f} K, kT {kT/EV:.5f} eV")
print(f"band gap {gap/EV:.2f} eV; conduction valleys {valleys}")
print(f"masses: electron DOS {m_electron}, hole {m_hole}, normal {m_normal}")
print(f"permittivity: SiC {eps_s}, oxide {eps_ox}")
print(f"Nc {Nc*CM**3:.3e}, Nv {Nv*CM**3:.3e} cm^-3")
print(f"intrinsic density {ni*CM**3:.3e} cm^-3")
print(f"acceptors {acceptors*CM**3:.1e} cm^-3, oxide {t_ox/NM:.0f} nm")
print(f"level density {N_level*CM**2:.1e} cm^-2")
print(f"capture coefficient {capture*SEC/CM**3:.1e} cm^3/s")
print(f"N times c {s_velocity*SEC/CM:.1f} cm/s")
print(f"gate length {length/UM:.0f} um, width {width/UM:.0f} um")
print(f"phi_F {phi_F/EV:.4f} V, 2 phi_F {2*phi_F/EV:.4f} V")
print(f"intrinsic level above midgap {0.5*kT*math.log(Nv/Nc)/EV:.4f} eV")
print("swept peaks: V (V), VG (V), psi (V), ns (cm^-3), I (pA)")
for volts in (1.2, 1.4, 1.6, 1.8):
    V = volts * EV
    VG, top = swept_peak(V)
    psi = surface_potential(VG, V)
    ns = body_densities(V)[1] * math.exp(psi / kT)
    print(f"  {volts:.1f} {VG/EV:.4f} {psi/EV:.4f} {ns*CM**3:.3e} "
          f"{top*length*width/PA:.4g}")
print(f"current factor per 0.2 V, formula {math.exp(0.1*EV/kT):.3f}")
print(f"ideality, midgap: {m_low:.4f} at 0.1 V, {m_mid:.4f} at 1.6 V")
print(f"ideality, level 0.8 eV off: {m_off:.4f} at 1.2 V")
print(f"ideality, level 0.8 eV off: {m_off_high:.4f} at 2.0 V")
print(f"ideality, uniform continuum: {m_cont:.4f} at 1.6 V")
print("all lines below are at V = 1.6 V")
print(f"u = V/kT {u0:.3f}, exp(u/2) {math.exp(u0/2):.4e}")
print(f"half-height width in psi {psi_width/EV:.4f} V")
print(f"half-height width in gate bias, level charge left out {(g_right-g_left)/EV:.4f} V")
print(f"occupancy settling time {settling/SEC:.3e} s")
print(f"surface field {F0/MV_CM:.4f} MV/cm")
print(f"oxide field {eps_s*F0/eps_ox/MV_CM:.4f} MV/cm")
print(f"electron layer thickness {thickness/NM:.2f} nm")
print(f"surface mobility {mobility_surface*EV*SEC/CM**2:.0f} cm2/Vs")
print(f"mid-gate electron density drop {100*drop:.2f} %")
print(f"current loss from that drop at fixed psi {100*lateral_loss:.2f} %")
print(f"body lifetime {lifetime/SEC:.1e} s, "
      f"mobility {mobility_bulk*EV*SEC/CM**2:.0f} cm2/Vs")
print(f"depleted-body recombination / peak {100*depleted_ratio:.2f} %")
print(f"one-dimensional diffusion current / peak, equal area {100*diffusion_ratio:.2f} %")
print(f"hole tunnelling: capture gain {100*hole_tunnelling(V0):.1f} %")
print(f"  peak gain {100*(math.sqrt(1+hole_tunnelling(V0))-1):.1f} %")
print(f"confined / classical electron sheet {confinement(V0):.4f}")
print(f"  peak factor {math.sqrt(confinement(V0)):.4f}")
print(f"ideality with these two effects {m_corrected:.4f}")
print(f"ionized acceptors (0.2 eV deep) {100*ionized:.1f} %")
print(f"  shift of peak psi {1000*kT*math.log(ionized)/EV:.2f} mV")
print(f"junction depletion at each gate edge {edge/NM:.0f} nm")
print(f"gate shift if all levels change charge {charge_shift/EV:.4f} V")
print(f"log10 of oxide tunnelling transparency {oxide_log:.0f}")
print(f"body hole density / Nv {acceptors/Nv:.2e}")
print(f"peak change for +1 K {100*per_kelvin:.2f} %")
print(f"peak factor for gap 0.05 eV smaller {math.exp(0.025*EV/kT):.3f}")
print("tests ok")
```

Printed output:

```
temperature 500 K, kT 0.04309 eV
band gap 3.20 eV; conduction valleys 3
masses: electron DOS 0.39, hole 1.0, normal 0.33
permittivity: SiC 9.7, oxide 3.9
Nc 3.945e+19, Nv 5.399e+19 cm^-3
intrinsic density 3.443e+03 cm^-3
acceptors 1.0e+16 cm^-3, oxide 50 nm
level density 1.0e+10 cm^-2
capture coefficient 2.0e-09 cm^3/s
N times c 20.0 cm/s
gate length 5 um, width 1000 um
phi_F 1.2365 V, 2 phi_F 2.4729 V
intrinsic level above midgap 0.0068 eV
swept peaks: V (V), VG (V), psi (V), ns (cm^-3), I (pA)
  1.2 1.2216 0.6365 3.843e+09 0.3078
  1.4 1.0700 0.5365 3.914e+10 3.135
  1.6 0.9129 0.4365 3.986e+11 31.93
  1.8 0.7479 0.3365 4.060e+12 325.2
current factor per 0.2 V, formula 10.185
ideality, midgap: 1.3732 at 0.1 V, 2.0000 at 1.6 V
ideality, level 0.8 eV off: 1.0095 at 1.2 V
ideality, level 0.8 eV off: 1.9905 at 2.0 V
ideality, uniform continuum: 1.9013 at 1.6 V
all lines below are at V = 1.6 V
u = V/kT 37.134, exp(u/2) 1.1578e+08
half-height width in psi 0.1135 V
half-height width in gate bias, level charge left out 0.1824 V
occupancy settling time 6.272e-04 s
surface field 0.0383 MV/cm
oxide field 0.0953 MV/cm
electron layer thickness 12.01 nm
surface mobility 50 cm2/Vs
mid-gate electron density drop 11.47 %
current loss from that drop at fixed psi 4.02 %
body lifetime 1.0e-06 s, mobility 250 cm2/Vs
depleted-body recombination / peak 9.54 %
one-dimensional diffusion current / peak, equal area 1.31 %
hole tunnelling: capture gain 15.9 %
  peak gain 7.6 %
confined / classical electron sheet 0.8794
  peak factor 0.9378
ideality with these two effects 1.9986
ionized acceptors (0.2 eV deep) 93.3 %
  shift of peak psi -2.98 mV
junction depletion at each gate edge 354 nm
gate shift if all levels change charge 0.0232 V
log10 of oxide tunnelling transparency -237
body hole density / Nv 1.85e-04
peak change for +1 K 4.09 %
peak factor for gap 0.05 eV smaller 1.786
tests ok
```
